\section*{One-body operators in second quantisation}

A one-body operator is a sum of identical terms, one for each particle, in which each term acts on the position and spin of a single particle. The kinetic energy of the electrons in a device, their energy in an applied potential and their electric dipole moment are operators of this kind. We rewrite such an operator in terms of creation and annihilation operators, treating bosons and fermions in one calculation. From that form we obtain its matrix elements between Slater determinants, and from these the transition dipole of a model $\pi$ bond.

\section{Premises and conventions}

\textbf{Premise 1: an orthonormal basis.} A spin-orbital is a function of the position and the spin coordinate of one particle, written together as $x$. The inner product $\langle v|u\rangle$ is the integral of $v^*u$ over position, summed over spin. The one-particle space is spanned by a finite number $M$ of orthonormal spin-orbitals $\phi_1,\dots,\phi_M$. Writing $|p\rangle$ for $\phi_p$, we have in this space
\begin{equation}
\langle p|q\rangle=\delta_{pq},\qquad \sum_{p=1}^{M}|p\rangle\langle p|=1 .
\label{eq:basis}
\end{equation}

\textbf{Premise 2: a linear one-particle operator.} The operator $f$ acts linearly in this space and has the matrix elements $f_{pq}=\langle p|f|q\rangle$. It may act on spin, and it need not be Hermitian. If an operator is given on a larger space, $f$ stands for its projection, which has the same matrix elements among the $M$ spin-orbitals. Inserting the completeness relation of \eqref{eq:basis} on both sides of $f$ gives, for any spin-orbital $u$ of the space,
\begin{equation}
fu=\sum_{p,q}\phi_p\,f_{pq}\,\langle q|u\rangle .
\label{eq:fu}
\end{equation}

\textbf{Premise 3: identical particles.} An $N$-particle wave function is a linear combination of products $u_1(x_1)\cdots u_N(x_N)$, which we write as $u_1\otimes\cdots\otimes u_N$. The position of a factor in the product is thus the label of the particle. Exchanging the coordinates of two particles multiplies a physical wave function by
\begin{equation}
\eta=+1\quad\text{(bosons)},\qquad \eta=-1\quad\text{(fermions)} .
\end{equation}
For a permutation $P$ of $1,\dots,N$, the symbol $\eta^P$ means $1$ if $P$ is even and $\eta$ if $P$ is odd. Since $\eta^2=1$, these signs multiply when permutations are composed, and a permutation has the same sign as its inverse.

\textbf{Premise 4: Fock space.} Fock space is the direct sum of the spaces of physical wave functions with $N=0,1,2,\dots$ particles, called sectors. Different sectors are orthogonal, and we consider superpositions of finitely many of them. The sector $N=0$ is spanned by one normalised state, the vacuum $|\mathrm{vac}\rangle$. The one-body operator $F$ is defined as zero on the vacuum and as
\begin{equation}
F=\sum_{j=1}^{N}f(j)
\label{eq:F}
\end{equation}
in the sector with $N$ particles. Here $f(j)$ applies $f$ to the factor in position $j$ and leaves the other factors unchanged.

\section{States with the required exchange symmetry}

From any list of spin-orbitals $u_1,\dots,u_N$, orthogonal or not, we build the state
\begin{equation}
|u_1,\dots,u_N\rangle=\frac{1}{\sqrt{N!}}\sum_P\eta^P\,
u_{P(1)}\otimes\cdots\otimes u_{P(N)} ,
\label{eq:list}
\end{equation}
where the sum runs over all $N!$ permutations. We call it a list state, and we identify the empty list with the vacuum. For two particles it is $(u_1\otimes u_2+\eta\,u_2\otimes u_1)/\sqrt2$. For fermions the sum is the expansion of a determinant, and \eqref{eq:list} is a Slater determinant.

A list state is linear in each entry, because each entry occurs once in every product. Exchanging two entries, or two particle coordinates, composes each permutation with one transposition and therefore multiplies the state by $\eta$. The state thus satisfies Premise 3, and a fermion list with two equal entries equals its own negative and vanishes. Bringing entry $k$ to the front takes $k-1$ exchanges of neighbours, so that
\begin{equation}
|u_k,u_1,\dots,\widehat{u_k},\dots,u_N\rangle
=\eta^{k-1}\,|u_1,\dots,u_k,\dots,u_N\rangle .
\label{eq:move}
\end{equation}
A hat marks an entry that has been left out.

List states span each sector. To see this, expand a physical wave function in products of basis spin-orbitals, and average it over all permutations of the particles with the weights $\eta^P$. By Premise 3 the wave function is unchanged, while each product turns into a list state divided by $\sqrt{N!}$. Two linear operators that agree on all list states are therefore equal on Fock space.

The overlap of two list states follows from \eqref{eq:list} as a double sum over permutations $Q$ and $R$:
\begin{equation}
\begin{aligned}
\langle v_1,\dots,v_N|u_1,\dots,u_N\rangle
&=\frac{1}{N!}\sum_{Q,R}\eta^Q\eta^R\prod_{j=1}^{N}\langle v_{Q(j)}|u_{R(j)}\rangle\\
&=\sum_P\eta^P\prod_{l=1}^{N}\langle v_l|u_{P(l)}\rangle .
\end{aligned}
\label{eq:overlap}
\end{equation}
In the second line we have relabelled the factors by $l=Q(j)$ and set $P=RQ^{-1}$. The sign is then $\eta^Q\eta^R=\eta^P$, and each $P$ arises from $N!$ pairs $(Q,R)$, which cancels the prefactor.

Now take all entries from the basis, and write each by its index. The occupation number $n_p$ counts how often $p$ occurs in the list. If two lists differ in their occupation numbers, every product in \eqref{eq:overlap} contains a vanishing factor, and the states are orthogonal. In the overlap of a list with itself, the surviving permutations are those that permute equal entries among themselves. For bosons there are $\prod_p n_p!$ of them, each contributing $1$. For fermions each $n_p$ is $0$ or $1$, and the identity permutation gives the whole sum, which is $1$. Hence the states
\begin{equation}
|\mathbf n\rangle=\frac{|p_1,\dots,p_N\rangle}{\sqrt{n_1!\cdots n_M!}},
\qquad p_1\le p_2\le\dots\le p_N ,
\label{eq:occ}
\end{equation}
labelled by $\mathbf n=(n_1,\dots,n_M)$, form an orthonormal basis of Fock space. The ascending order is our sign convention for determinants.

\section{The action of $F$ on a list state}

Apply \eqref{eq:F} to one product in \eqref{eq:list}. The term $f(j)$ changes the factor in position $j$, which is $u_{P(j)}$, into $fu_{P(j)}$. For a fixed permutation, the index $k=P(j)$ takes each value from $1$ to $N$ once as $j$ does. The sum over particles is therefore a sum over $k$, in whose $k$th term $u_k$ is replaced by $fu_k$ wherever it stands. Carrying out the sum over $P$ at fixed $k$ rebuilds a list state:
\begin{equation}
F\,|u_1,\dots,u_N\rangle=\sum_{k=1}^{N}|u_1,\dots,fu_k,\dots,u_N\rangle .
\label{eq:Flist}
\end{equation}
Thus $F$ transforms the entries one at a time. The right-hand side consists of list states with $N$ entries, so $F$ preserves both the particle number and the exchange symmetry. The particle labels have disappeared, and what remains is an operation on a list: take out one entry and put in another. We next define operators for these two steps.

\section{Creation and annihilation operators}

The creation operator $a_p^\dagger$ puts $\phi_p$ at the front of the list:
\begin{equation}
a_p^\dagger\,|u_1,\dots,u_N\rangle=|\phi_p,u_1,\dots,u_N\rangle .
\label{eq:create}
\end{equation}
We take this as the definition on the ascending lists of \eqref{eq:occ} and extend it linearly. It then holds for arbitrary lists, because both sides are linear in each $u_k$ and acquire the same factor $\eta$ when two of the $u_k$ are exchanged.

The annihilation operator $a_q$ is defined as the adjoint of $a_q^\dagger$. It lowers the particle number by one. It also gives $a_q|\mathrm{vac}\rangle=0$, since every state produced by $a_q^\dagger$ is orthogonal to the vacuum. To find its action on a list, we form the overlap with an arbitrary list state of $N-1$ particles:
\begin{equation}
\begin{aligned}
&\langle v_2,\dots,v_N|\,a_q\,|u_1,\dots,u_N\rangle
=\langle\phi_q,v_2,\dots,v_N|u_1,\dots,u_N\rangle\\
&\qquad=\sum_{k=1}^{N}\eta^{k-1}\langle q|u_k\rangle\,
\langle v_2,\dots,v_N|u_1,\dots,\widehat{u_k},\dots,u_N\rangle .
\end{aligned}
\end{equation}
The first equality is the definition of the adjoint. For the second we group the permutations in \eqref{eq:overlap} by the value $k=P(1)$. Each permutation in a group consists of moving entry $k$ to the front, with the sign $\eta^{k-1}$, and then permuting the other $N-1$ entries. The sum over these remaining permutations is the overlap of the shortened lists. Since the list states of the $v$'s span their sector, we conclude that
\begin{equation}
a_q\,|u_1,\dots,u_N\rangle=\sum_{k=1}^{N}\eta^{k-1}\langle q|u_k\rangle\,
|u_1,\dots,\widehat{u_k},\dots,u_N\rangle .
\label{eq:annih}
\end{equation}
In words, $a_q$ removes each entry in turn, weighted by its overlap with $\phi_q$ and by the sign for bringing it to the front.

These two rules fix the algebra of the operators. Apply \eqref{eq:annih} to the list $|\phi_p,u_1,\dots,u_N\rangle$. Its first entry contributes $\langle q|p\rangle=\delta_{pq}$ times the original list. Every other entry stands one place further back than before and so carries one more factor $\eta$, which gives
\begin{equation}
a_qa_p^\dagger\,|u_1,\dots,u_N\rangle
=\left(\delta_{pq}+\eta\,a_p^\dagger a_q\right)|u_1,\dots,u_N\rangle .
\end{equation}
Two creation operators applied in opposite orders give lists that differ by an exchange of the first two entries, and hence by a factor $\eta$. Taking the adjoint of that relation gives the one for two annihilation operators. Altogether,
\begin{equation}
\begin{aligned}
a_qa_p^\dagger-\eta\,a_p^\dagger a_q&=\delta_{pq},\\
a_p^\dagger a_q^\dagger-\eta\,a_q^\dagger a_p^\dagger&=0,\\
a_pa_q-\eta\,a_qa_p&=0 .
\end{aligned}
\label{eq:algebra}
\end{equation}
These are commutation relations for bosons and anticommutation relations for fermions.

\section{The second-quantised form}

Apply first \eqref{eq:annih} and then \eqref{eq:create} to a list state:
\begin{equation}
a_p^\dagger a_q\,|u_1,\dots,u_N\rangle
=\sum_{k=1}^{N}\eta^{k-1}\langle q|u_k\rangle\,
|\phi_p,u_1,\dots,\widehat{u_k},\dots,u_N\rangle .
\end{equation}
By \eqref{eq:move}, moving $\phi_p$ from the front to the vacant place $k$ produces a second factor $\eta^{k-1}$. The product of the two factors is $(\eta^2)^{k-1}=1$ for either kind of particle, and so
\begin{equation}
a_p^\dagger a_q\,|u_1,\dots,u_N\rangle
=\sum_{k=1}^{N}\langle q|u_k\rangle\,
|u_1,\dots,u_{k-1},\phi_p,u_{k+1},\dots,u_N\rangle .
\label{eq:replace}
\end{equation}
The pair $a_p^\dagger a_q$ therefore substitutes $\phi_p$ for an entry in place, with no sign. This cancellation is the reason why one formula serves for both bosons and fermions.

Now multiply \eqref{eq:replace} by $f_{pq}$ and sum over $p$ and $q$. Because a list state is linear in each entry, the sums and coefficients can be taken into place $k$. There they form $\sum_{p,q}\phi_pf_{pq}\langle q|u_k\rangle$, which is $fu_k$ by \eqref{eq:fu}. Hence
\begin{equation}
\sum_{p,q}f_{pq}\,a_p^\dagger a_q\,|u_1,\dots,u_N\rangle
=\sum_{k=1}^{N}|u_1,\dots,fu_k,\dots,u_N\rangle .
\end{equation}
The right-hand side is that of \eqref{eq:Flist}. The two operators thus agree on all list states, including the vacuum, on which both give zero. Since these states span Fock space, we have the result
\begin{equation}
\boxed{\;F=\sum_{p,q}\langle p|f|q\rangle\,a_p^\dagger a_q\;}
\label{eq:main}
\end{equation}
for bosons and fermions alike, under Premises 1 to 4. The particle number does not appear in it, so one $M\times M$ matrix determines $F$ in every sector. No premise concerns the Hamiltonian, so the result holds whether or not the particles interact.

The form \eqref{eq:main} is the same in every orthonormal basis of the one-particle space. Let $\phi'_r=\sum_p\phi_pU_{pr}$ with a unitary matrix $U$, so that the matrix of $f$ becomes $f'=U^\dagger fU$. Linearity in the first entry of \eqref{eq:create} gives $a'^{\dagger}_r=\sum_pU_{pr}a_p^\dagger$, and the adjoint is $a'_s=\sum_qU_{qs}^*a_q$. Therefore
\begin{equation}
\sum_{r,s}f'_{rs}\,a'^{\dagger}_ra'_s
=\sum_{p,q}(Uf'U^\dagger)_{pq}\,a_p^\dagger a_q
=\sum_{p,q}f_{pq}\,a_p^\dagger a_q .
\label{eq:change}
\end{equation}

\section{Matrix elements between occupation-number states}

When all entries belong to the basis, the overlap $\langle q|u_k\rangle$ in \eqref{eq:replace} is $1$ at the $n_q$ places that hold $q$ and $0$ elsewhere. For $p=q$ each of these places returns the original list, so that
\begin{equation}
a_q^\dagger a_q\,|\mathbf n\rangle=n_q\,|\mathbf n\rangle .
\label{eq:number}
\end{equation}
For $p\ne q$ the operator $a_p^\dagger a_q$ moves one particle from $q$ to $p$, and the result is orthogonal to $|\mathbf n\rangle$. The diagonal elements of \eqref{eq:main} are therefore
\begin{equation}
\langle\mathbf n|F|\mathbf n\rangle=\sum_q n_q\,f_{qq}
\label{eq:diag}
\end{equation}
for both kinds of particle.

For bosons and $p\ne q$, let $\mathbf n'$ be the occupations after the move, with $n'_q=n_q-1$ and $n'_p=n_p+1$. The $n_q$ terms of \eqref{eq:replace} are equal, since the order of a boson list is immaterial. The normalising factors in \eqref{eq:occ} contribute the ratio $\sqrt{(n_p+1)/n_q}$. No other pair of indices leads from $\mathbf n$ to $\mathbf n'$, and hence
\begin{equation}
\langle\mathbf n'|F|\mathbf n\rangle=f_{pq}\sqrt{n_q\,(n_p+1)}
\qquad\text{(bosons)} .
\label{eq:boson}
\end{equation}

For fermions, let $|D\rangle$ be a determinant of basis spin-orbitals in ascending order. We write $i\in D$ for an occupied spin-orbital and $b\notin D$ for an empty one. The terms of \eqref{eq:main} fall into four classes.
\begin{enumerate}
\item If $q$ is empty, all overlaps in \eqref{eq:replace} vanish, and the term gives zero.
\item If $q=i$ is occupied and $p=i$, the term gives $f_{ii}|D\rangle$ by \eqref{eq:number}.
\item If $q=i$ is occupied and $p$ is another occupied spin-orbital, the new list contains $p$ twice and vanishes.
\item If $q=i$ is occupied and $p=b$ is empty, the term gives $f_{bi}$ times the list with $b$ in the place of $i$.
\end{enumerate}
In the last class the new list need not be in ascending order. To restore the order, $b$ must pass every occupied index that lies strictly between $i$ and $b$. Let $m(i,b)$ be the number of these indices, and let $|D_i^b\rangle$ be the reordered determinant. Each exchange gives a factor $-1$, so that
\begin{equation}
F|D\rangle=\Big(\sum_{i\in D}f_{ii}\Big)|D\rangle
+\sum_{i\in D}\sum_{b\notin D}(-1)^{m(i,b)}f_{bi}\,|D_i^b\rangle .
\label{eq:FD}
\end{equation}
The determinants on the right are distinct members of the orthonormal basis \eqref{eq:occ}. Taking the overlap with an ascending determinant $|D'\rangle$ built from the same basis picks out at most one of them:
\begin{equation}
\langle D'|F|D\rangle=
\begin{cases}
\sum_{i\in D}f_{ii}, & D'=D,\\[1ex]
(-1)^{m(i,b)}f_{bi}, & D'=D_i^b\ \text{(one replacement)},\\[1ex]
0, & \text{two or more replacements}.
\end{cases}
\label{eq:rules}
\end{equation}
These are the Slater--Condon rules for a one-body operator. The zero arises because each term of \eqref{eq:main} changes the spin-orbital of at most one particle.

To see the sign at work, take $|D\rangle=|1,2,3\rangle$. Replacing $2$ by $4$ gives $|1,4,3\rangle=-|1,3,4\rangle$, so that $\langle1,3,4|F|1,2,3\rangle=-f_{42}$. Replacing $1$ by $4$ requires two exchanges, $|4,2,3\rangle=+|2,3,4\rangle$, so that $\langle2,3,4|F|1,2,3\rangle=+f_{41}$.

\section{Illustration: the $\pi\to\pi^*$ transition dipole of a dimer}

\subsection*{The model}

We take a model of a symmetric dimer on a silicon surface, described as an ethylene-type $\pi$ bond in the H\"uckel model. Two atoms A and B lie on the $z$ axis at $-d/2$ and $+d/2$. Each carries one real orbital, $\chi_A$ or $\chi_B$, and together they hold two electrons of charge $-e$, with $e>0$. We assume a separation $d$ of 0.23 nm and a hopping energy $t$ of 0.5 eV. All the numbers below belong to this model.

The premises of the model are that the two orbitals are orthonormal, that the electrons do not interact, and that $z$ is diagonal in the two orbitals, with the atomic positions as its values. The one-electron Hamiltonian $h$ and the dipole component $f=-ez$ do not act on spin. In the basis $(\chi_A,\chi_B)$ their matrices are
\begin{equation}
h=\begin{pmatrix}\varepsilon&-t\\-t&\varepsilon\end{pmatrix},\qquad
f=\frac{ed}{2}\begin{pmatrix}1&0\\0&-1\end{pmatrix},
\label{eq:site}
\end{equation}
where $\varepsilon$ is the site energy and $t>0$. The normalised eigenvectors of $h$ are the bonding and antibonding orbitals
\begin{equation}
\pi=\frac{\chi_A+\chi_B}{\sqrt2},\qquad
\pi^*=\frac{\chi_A-\chi_B}{\sqrt2},
\label{eq:mo}
\end{equation}
with the energies $\varepsilon-t$ and $\varepsilon+t$; the star in $\pi^*$ is a label and does not denote complex conjugation. By \eqref{eq:change} we may work in this basis, in which
\begin{equation}
f_{\pi\pi}=f_{\pi^*\pi^*}=\frac12\Big(\frac{ed}{2}-\frac{ed}{2}\Big)=0,\qquad
f_{\pi^*\pi}=f_{\pi\pi^*}=\frac12\Big(\frac{ed}{2}+\frac{ed}{2}\Big)=\frac{ed}{2}.
\end{equation}

We number the four spin-orbitals as $1=\pi{\uparrow}$, $2=\pi{\downarrow}$, $3=\pi^*{\uparrow}$ and $4=\pi^*{\downarrow}$. Matrix elements of $h$ and $f$ between opposite spins vanish, because the spin functions are orthogonal. Equation \eqref{eq:main} then gives the Hamiltonian $H$ and the electronic dipole operator $\mu$:
\begin{equation}
\begin{aligned}
H&=(\varepsilon-t)\big(a_1^\dagger a_1+a_2^\dagger a_2\big)
+(\varepsilon+t)\big(a_3^\dagger a_3+a_4^\dagger a_4\big),\\
\mu&=\frac{ed}{2}\big(a_3^\dagger a_1+a_4^\dagger a_2+a_1^\dagger a_3+a_2^\dagger a_4\big).
\end{aligned}
\label{eq:Hmu}
\end{equation}

\subsection*{States and matrix elements}

Two electrons in four spin-orbitals give six determinants, and by \eqref{eq:number} each is an eigenstate of $H$. The ground state is $|G\rangle=|1,2\rangle$, with the energy $2\varepsilon-2t$. The four determinants $|1,3\rangle$, $|1,4\rangle$, $|2,3\rangle$ and $|2,4\rangle$ have the energy $2\varepsilon$, and $|3,4\rangle$ has $2\varepsilon+2t$. The $\pi\to\pi^*$ excitation energy is therefore $\Delta E=2t$.

The transition dipole from $|G\rangle$ to a state $|\Psi\rangle$ is defined as $\langle\Psi|\mu|G\rangle$, and \eqref{eq:rules} supplies it for each determinant. The diagonal element is $f_{11}+f_{22}=0$. The determinant $|1,4\rangle$ arises from the replacement $2\to4$, with no occupied index in between, so its element is $+ed/2$. The determinant $|2,3\rangle$ arises from $1\to3$, which passes the occupied index $2$, so its element is $-ed/2$. The determinants $|1,3\rangle$ and $|2,4\rangle$ require a spin flip, and their elements vanish because $f_{32}=f_{41}=0$. Finally, $|3,4\rangle$ differs from $|G\rangle$ by two replacements and gives zero. Collecting these results,
\begin{equation}
\mu\,|G\rangle=\frac{ed}{2}\big(|1,4\rangle-|2,3\rangle\big).
\label{eq:muG}
\end{equation}

To classify the excited states by total spin, we form the orthonormal combinations
\begin{equation}
|\mathrm S\rangle=\frac{|1,4\rangle-|2,3\rangle}{\sqrt2},\qquad
|\mathrm T\rangle=\frac{|1,4\rangle+|2,3\rangle}{\sqrt2}.
\label{eq:ST}
\end{equation}
The spin raising and lowering operators are themselves one-body operators, so \eqref{eq:main} gives
\begin{equation}
S_+=\hbar\big(a_1^\dagger a_2+a_3^\dagger a_4\big),\qquad
S_-=\hbar\big(a_2^\dagger a_1+a_4^\dagger a_3\big).
\end{equation}
Both states in \eqref{eq:ST} have $S_z=0$, so the angular-momentum identity $\mathbf S^2=S_-S_++S_z^2+\hbar S_z$ reduces on them to $S_-S_+$. By the replacement rule \eqref{eq:replace}, $S_+$ turns both $|1,4\rangle$ and $|2,3\rangle$ into $\hbar|1,3\rangle$, and $S_-$ turns $|1,3\rangle$ into $\hbar(|1,4\rangle+|2,3\rangle)$. It follows that $\mathbf S^2|\mathrm S\rangle=0$ and $\mathbf S^2|\mathrm T\rangle=2\hbar^2|\mathrm T\rangle$, so $|\mathrm S\rangle$ is a singlet and $|\mathrm T\rangle$ belongs to a triplet. Projecting \eqref{eq:muG} on them gives
\begin{equation}
\langle\mathrm S|\mu|G\rangle=\frac{ed}{\sqrt2},\qquad
\langle\mathrm T|\mu|G\rangle=0 .
\label{eq:result}
\end{equation}
The contributions of the two spin directions add in the singlet and cancel in the triplet. 

\subsection*{Check with the wave functions}

The same value follows directly from the definition \eqref{eq:F}. Written out with \eqref{eq:list} and \eqref{eq:mo}, both $|G\rangle$ and $|\mathrm S\rangle$ contain the normalised spin factor $({\uparrow}\otimes{\downarrow}-{\downarrow}\otimes{\uparrow})/\sqrt2$. Their spatial factors are
\begin{equation}
\begin{aligned}
\Phi_G&=\pi\otimes\pi
=\tfrac12\big(\chi_A\otimes\chi_A+\chi_A\otimes\chi_B+\chi_B\otimes\chi_A+\chi_B\otimes\chi_B\big),\\
\Phi_{\mathrm S}&=\frac{\pi\otimes\pi^*+\pi^*\otimes\pi}{\sqrt2}
=\frac{\chi_A\otimes\chi_A-\chi_B\otimes\chi_B}{\sqrt2}.
\end{aligned}
\end{equation}
By \eqref{eq:site}, the operator $f(1)+f(2)$ has the value $+ed$ when both electrons are on A, $-ed$ when both are on B, and zero when there is one on each atom. Hence
\begin{equation}
\langle\Phi_{\mathrm S}|f(1)+f(2)|\Phi_G\rangle
=\frac{1}{2\sqrt2}\big[ed-(-ed)\big]=\frac{ed}{\sqrt2},
\end{equation}
in agreement with \eqref{eq:result}.

\subsection*{Numerical values}

With the assumed parameters, the excitation energy $\Delta E=2t$ is 1 eV. The one-electron matrix element $ed/2$ is 5.52 debye, so the determinants $|1,4\rangle$ and $|2,3\rangle$ have transition dipoles of this size and of opposite signs. The triplet and the doubly excited state have zero transition dipole. The singlet $\pi\to\pi^*$ transition dipole of the model dimer is $ed/\sqrt2$, independent of $\varepsilon$ and $t$: it equals the elementary charge times a length of 0.163 nm, or 7.81 debye.